# Mean life of two series capacitors with voltage-accelerated shorting: a program that tests the result

```python
# Result under test: two equal capacitors in series across V, each shorting at
# a constant rate proportional to (own voltage)**n, have a mean life
# (1 + 2**(n-1)) times that of one such capacitor across V.
# The pair fails when both are shorted; the survivor of the first short takes V.
# Symbols: n = voltage exponent, tau = mean life of one capacitor at V,
# beta = Weibull slope of the life at constant voltage (below 1: failure rate
# falling with age, 1: constant rate, above 1: wear-out),
# x = voltage fraction on one capacitor.
# Dimensionless calculations use V = 1 and tau = 1.
import numpy as np
from math import gamma, exp, sqrt
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm


def generator(n, r1=1.0, r2=1.0, short=0.0, common=0.0,
              transfer=True, area=1.0):
    """Transient states: both intact, first shorted, second shorted.
    short = resistance of a shorted part / its former leakage resistance."""
    v1, v2 = r1 / (r1 + r2), r2 / (r1 + r2)
    v2_alone = r2 / (r2 + short * r1) if transfer else v2
    v1_alone = r1 / (r1 + short * r2) if transfer else v1
    rate = lambda v: area * v**n
    Q = np.zeros((3, 3))
    Q[0, 1], Q[0, 2] = rate(v1), rate(v2)
    Q[0, 0] = -(rate(v1) + rate(v2) + common)
    Q[1, 1] = -(rate(v2_alone) + common)
    Q[2, 2] = -(rate(v1_alone) + common)
    return Q


def mean_life(n, **options):
    return np.linalg.solve(-generator(n, **options), np.ones(3))[0]


def survival_numeric(t, n):
    return expm(generator(n) * t)[0].sum()


def survival_formula(t, n):
    a, b = 2.0**(1 - n), 1.0
    if abs(a - b) < 1e-12:
        return (1 + t) * exp(-t)
    return (b * exp(-a * t) - a * exp(-b * t)) / (b - a)


# Main result, and the wrong model in which the survivor stays at V/2
for n_test in (0.0, 0.5, 1.0, 2.0, 3.0, 4.7, 10.0):
    assert np.isclose(mean_life(n_test), 1 + 2**(n_test - 1), rtol=1e-10)
    assert np.isclose(mean_life(n_test, transfer=False),
                      2**(n_test - 1) + 2**n_test, rtol=1e-10)

# Survival law, moments and early failures
for n_test in (1.0, 2.0, 3.0):
    for t in (0.1, 1.0, 6.0):
        assert abs(survival_numeric(t, n_test)
                   - survival_formula(t, n_test)) < 1e-11
    m1 = quad(lambda t: survival_numeric(t, n_test), 0, 160, limit=200)[0]
    m2 = quad(lambda t: 2 * t * survival_numeric(t, n_test), 0, 160,
              limit=200)[0]
    assert abs(m1 - (1 + 2**(n_test - 1))) < 1e-6
    assert abs(sqrt(m2 - m1**2) - sqrt(1 + 4**(n_test - 1))) < 1e-5
    t = 1e-3   # next term of the expansion is relatively of order t
    assert abs((1 - survival_numeric(t, n_test)) / (2**-n_test * t**2) - 1) < t

# Unequal voltage division
fractions = np.linspace(0.1, 0.9, 81)
for n_test in (0.5, 3.0):
    lives = np.array([mean_life(n_test, r1=x, r2=1 - x) for x in fractions])
    law = 1 + 1 / (fractions**n_test + (1 - fractions)**n_test)
    assert np.allclose(lives, law, rtol=1e-10)
    best = np.argmax(lives) if n_test > 1 else np.argmin(lives)
    assert abs(fractions[best] - 0.5) < 1e-9

# Worked example: round, rough parameters
n = 3.0
V = 100.0            # V
thickness = 5000.0   # nm
tau = 1000.0         # h
T = 400.0            # K
C = 1e-6             # F
R_leak = 1e8         # ohm
R_supply = 1e3       # ohm
t_check = 100.0      # h
ratio = mean_life(n)

# Weibull lives: sample damage thresholds and follow the voltage history
rng = np.random.default_rng(12345)


def wear_formula(beta):
    return 2 + (2**n - 2) * 2**(-1 / beta)


sampled = {}
for beta in (0.7, 1.0, 2.0):
    threshold = rng.weibull(beta, (400000, 2)) / gamma(1 + 1 / beta)
    half_rate = 0.5**n
    first = (threshold / half_rate).min(axis=1)
    remaining = threshold.max(axis=1) - first * half_rate
    life = first + remaining
    error = life.std() / sqrt(len(life))
    sampled[beta] = (life.mean(), error)
    assert abs(life.mean() - wear_formula(beta)) < 5 * error
assert abs(wear_formula(1.0) - ratio) < 1e-10

# Other departures from the model
common = 0.05
ratio_common = mean_life(n, common=common) * (1 + common)
assert np.isclose(ratio_common, 1 + 1 / (2**(1 - n) + common))
short = 0.1
ratio_soft = mean_life(n, short=short)
assert np.isclose(ratio_soft, 2**(n - 1) + (1 + short)**n)
ratio_area = mean_life(n, area=2.0)
assert np.isclose(ratio_area, (1 + 2**(n - 1)) / 2)
ratio_mismatch = mean_life(n, r1=2.0, r2=1.0)
first_stage = -1 / generator(n)[0, 0]

# Midpoint relaxation for leakage resistances in the ratio 2:1
R1, R2 = 2 * R_leak, R_leak
t_mid = 2 * C * R1 * R2 / (R1 + R2)
circuit = solve_ivp(lambda t, u: ((V - u) / R1 - u / R2) / (2 * C),
                    (0, 20 * t_mid), [V / 2], t_eval=[t_mid, 20 * t_mid],
                    rtol=1e-9, atol=1e-9)
u_end = V * R2 / (R1 + R2)
assert abs(circuit.y[0, 1] - u_end) < 1e-5
assert abs((circuit.y[0, 0] - u_end) / (V / 2 - u_end) - exp(-1)) < 1e-6

E_act, dT = 1.2, 5.0   # eV, K
heat = exp(E_act * q_e / k_B * (1 / T - 1 / (T + dT)))
field = V / thickness * 10   # V/nm to MV/cm
strength = 0.5               # MV/cm, rough short-time strength


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (round, rough values)")
show("Voltage across the pair", V, "V")
show("Dielectric thickness", thickness, "nm")
show("Temperature", T, "K")
show("Voltage exponent n", n)
show("Mean life of one capacitor at full voltage", tau, "h")
show("Capacitance of each", C * 1e6, "uF")
show("Leakage resistance of each", R_leak, "ohm")
show("Supply resistance", R_supply, "ohm")
print("MAIN RESULT")
show("Voltage on each at start", V / 2, "V")
show("Rate of one at full voltage", 1 / tau, "1/h")
show("Rate of each at half voltage", 0.5**n / tau, "1/h")
show("Rate of first short in the pair", 1 / (first_stage * tau), "1/h")
show("Mean time to first short", first_stage * tau, "h")
show("Mean further life of survivor", (ratio - first_stage) * tau, "h")
show("Mean life of pair", ratio * tau, "h")
show("Mean life of pair, converted", ratio * tau / 24, "days")
show("Mean life of one, converted", tau / 24, "days")
show("Life ratio pair/one", ratio)
show("Ratio if survivor wrongly stays at V/2", mean_life(n, transfer=False))
show("Standard deviation of pair life", sqrt(1 + 4**(n - 1)) * tau, "h")
show("Time for failure probabilities", t_check, "h")
show("Failure probability, one", 100 * (1 - exp(-t_check / tau)), "%")
show("Failure probability, pair",
     100 * (1 - survival_numeric(t_check / tau, n)), "%")
show("Same, early-time formula", 100 * 2**-n * (t_check / tau)**2, "%")
print("NEGLECTED EFFECTS (life ratio unless the label or unit says otherwise)")
show("Leakage resistances 2:1", ratio_mismatch)
show("Voltage on the more resistive one", V - circuit.y[0, 1], "V")
show("Midpoint relaxation time, 2:1", t_mid, "s")
show("Survivor recharge time", R_supply * C, "s")
for beta in (0.7, 1.0, 2.0):
    mean, error = sampled[beta]
    print(f"Weibull slope {beta}: formula {wear_formula(beta):.3f}, "
          f"sampled {mean:.3f} +/- {error:.3f}")
show("Common-cause rate / full-voltage rate", common)
show("With that common cause", ratio_common)
show("Short resistance / leakage resistance", short)
show("With that imperfect short", ratio_soft)
show("Survivor always dies at the voltage step", first_stage)
show("n lower by 0.5", mean_life(n - 0.5))
show("n higher by 0.5", mean_life(n + 0.5))
show("Areas doubled to restore capacitance", ratio_area)
show("Activation energy (rough)", E_act, "eV")
show("Pair hotter than single by", dT, "K")
show("Rate increase factor from that heating", heat)
show("With that heating", ratio / heat)
show("Field at half voltage", field / 2, "MV/cm")
show("Field at full voltage", field, "MV/cm")
show("Short-time strength (rough)", strength, "MV/cm")
print("finished without a failed check")
```

Running it gives:

```
INPUTS (round, rough values)
Voltage across the pair: 100 V
Dielectric thickness: 5000 nm
Temperature: 400 K
Voltage exponent n: 3
Mean life of one capacitor at full voltage: 1000 h
Capacitance of each: 1 uF
Leakage resistance of each: 1e+08 ohm
Supply resistance: 1000 ohm
MAIN RESULT
Voltage on each at start: 50 V
Rate of one at full voltage: 0.001 1/h
Rate of each at half voltage: 0.000125 1/h
Rate of first short in the pair: 0.00025 1/h
Mean time to first short: 4000 h
Mean further life of survivor: 1000 h
Mean life of pair: 5000 h
Mean life of pair, converted: 208.3 days
Mean life of one, converted: 41.67 days
Life ratio pair/one: 5
Ratio if survivor wrongly stays at V/2: 12
Standard deviation of pair life: 4123 h
Time for failure probabilities: 100 h
Failure probability, one: 9.516 %
Failure probability, pair: 0.1199 %
Same, early-time formula: 0.125 %
NEGLECTED EFFECTS (life ratio unless the label or unit says otherwise)
Leakage resistances 2:1: 4
Voltage on the more resistive one: 66.67 V
Midpoint relaxation time, 2:1: 133.3 s
Survivor recharge time: 0.001 s
Weibull slope 0.7: formula 4.229, sampled 4.231 +/- 0.008
Weibull slope 1.0: formula 5.000, sampled 4.995 +/- 0.007
Weibull slope 2.0: formula 6.243, sampled 6.239 +/- 0.005
Common-cause rate / full-voltage rate: 0.05
With that common cause: 4.333
Short resistance / leakage resistance: 0.1
With that imperfect short: 5.331
Survivor always dies at the voltage step: 4
n lower by 0.5: 3.828
n higher by 0.5: 6.657
Areas doubled to restore capacitance: 2.5
Activation energy (rough): 1.2 eV
Pair hotter than single by: 5 K
Rate increase factor from that heating: 1.537
With that heating: 3.253
Field at half voltage: 0.1 MV/cm
Field at full voltage: 0.2 MV/cm
Short-time strength (rough): 0.5 MV/cm
finished without a failed check
```
